# Margin comments on interface equilibrium in stressed crystals

**The result under comment.** Two crystals α and β meet at a flat interface without excess energy. If the interface is coherent, equilibrium makes $T$, every $M_k$ and the traction $Pn$ continuous, and

$$n\cdot[\![\,\omega I-F^{T}P\,]\!]\,n=[\![\omega]\!]-(Pn)\cdot[\![F]\!]n=0 .\tag{1}$$

If it is incoherent, slides freely and can create or remove lattice cells, the shear tractions vanish and, on each side separately,

$$\omega/J=\sigma_{nn}.\tag{2}$$

**1. What the symbols count.** A point $X$ of the reference crystal moves to $y(X)$; $F=\nabla y$ and $J=\det F>0$. The unit normal $n$ of the reference interface points from α to β, and $[\![q]\!]=q^\beta-q^\alpha$. Per reference volume, each crystal has internal energy $u(\eta,F,c)$, entropy $\eta$ and $c_k$ atoms of species $k$, all species included. Then

$$T=\frac{\partial u}{\partial \eta},\qquad P=\frac{\partial u}{\partial F},\qquad M_k=\frac{\partial u}{\partial c_k},\qquad \omega=u-T\eta-\sum_k M_kc_k .$$

The derivative $M_k$ is taken at a fixed number of lattice cells, so an added atom fills a vacant place. Differentiating $\omega$ gives

$$d\omega=-\eta\,dT+P:dF-\sum_k c_k\,dM_k .\tag{3}$$

The Cauchy stress $\sigma$ is positive in tension. With the current unit normal $\nu$ from α to β, $\sigma_{nn}=\nu\cdot\sigma\nu$. There are no body forces, and outer surfaces carry fixed forces $t_0$ per reference area.

**2. Why $T$ and $M_k$ are continuous.** Equilibrium minimises energy, including that of the loads, at fixed total entropy and fixed total number of atoms of each species. With constant multipliers $\Theta$ and $\mu_k$, the function to be made stationary is

$$\Phi=\int_{\alpha\cup\beta}\Big(u-\Theta \eta-\sum_k\mu_kc_k\Big)dV-\int_{\rm outer}t_0\cdot y\,dA .$$

First keep the interface and $y$ fixed. The variation is

$$\delta\Phi=\int\Big[(T-\Theta)\,\delta \eta+\sum_k(M_k-\mu_k)\,\delta c_k\Big]dV .$$

Since $\delta\eta$ and $\delta c_k$ are arbitrary at each point, $T=\Theta$ and $M_k=\mu_k$ throughout both crystals. The integrand of $\Phi$ then equals $\omega$.

**3. Why the traction is continuous.** Now vary $y$, still with the interface fixed in the reference crystal. Integrating $P:\nabla\delta y$ by parts gives $\mathrm{Div}\,P=0$ in the bulk and $PN=t_0$ on outer surfaces with outward normal $N$. At the interface the outward normal is $n$ for α and $-n$ for β, which leaves

$$\int_S\left(P^\alpha n\cdot\delta y^\alpha-P^\beta n\cdot\delta y^\beta\right)dA .\tag{4}$$

Coherency makes $\delta y^\alpha=\delta y^\beta$ here. Hence $[\![P]\!]n=0$, and $t=Pn$ denotes the common traction.

**4. The step that is easily skipped: moving the interface moves matter.** Let the interface advance by a small $\zeta$ along $n$, turning β into α. The two displaced crystals must still meet at the new interface. To first order,

$$y^\alpha+\delta y^\alpha+\zeta F^\alpha n=y^\beta+\delta y^\beta+\zeta F^\beta n .$$

As $y^\alpha=y^\beta$ at the old interface,

$$[\![\delta y]\!]=-\zeta[\![F]\!]n .\tag{5}$$

The variations at fixed $X$ therefore cannot be equal on the two sides when $[\![F]\!]n\neq0$.

The swept layer changes $\Phi$ by $\zeta(\omega^\alpha-\omega^\beta)$ per reference area. Expression (4) adds $-t\cdot[\![\delta y]\!]=\zeta\,t\cdot[\![F]\!]n$. Together,

$$\delta\Phi=-\int_S\zeta\,G\,dA,\qquad G=[\![\omega]\!]-t\cdot[\![F]\!]n .\tag{6}$$

Since $\zeta$ may have either sign, equilibrium requires $G=0$. Out of equilibrium, $G>0$ means that growth of α lowers $\Phi$; $G$ is the driving force per reference area.

**5. Where the Eshelby tensor enters.** Define $\Sigma=\omega I-F^TP$. By the definition of the transpose, $n\cdot F^TPn=(Fn)\cdot(Pn)$. With $t$ continuous, $n\cdot[\![\Sigma]\!]n=G$, which proves (1).

The tangential components need no further condition. Differentiating $y^\alpha=y^\beta$ along a tangent $m$ gives $[\![F]\!]m=0$, so

$$m\cdot[\![\Sigma]\!]n=-t\cdot[\![F]\!]m=0 .$$

Thus the whole vector $[\![\Sigma]\!]n$ vanishes at coherent equilibrium.

**6. Why the sliding interface has two conditions.** Each crystal now has its own reference surface and can gain or lose cells there independently. Let $a^\alpha$ and $a^\beta$ be the thicknesses added to the crystals, measured in the current state.

For α, Nanson's relation $\nu\,da=JF^{-T}n\,dA$ gives $\nu\cdot Fn\,da=J\,dA$. A reference layer $\zeta^\alpha$ therefore shifts the surface along $\nu$ by $\zeta^\alpha\,\nu\cdot F^\alpha n=a^\alpha$. For β the outward direction is $-\nu$, and the shift is $-a^\beta$. If the interface moves by $v$ along $\nu$ with neither gap nor overlap,

$$\nu\cdot\delta y^\alpha+a^\alpha=v=\nu\cdot\delta y^\beta-a^\beta .\tag{7}$$

Tangential displacements are free on each side, so both shear tractions vanish. Per current area, the remaining variation is

$$\frac{\omega^\alpha}{J^\alpha}a^\alpha+\sigma^\alpha_{nn}(v-a^\alpha)+\frac{\omega^\beta}{J^\beta}a^\beta-\sigma^\beta_{nn}(v+a^\beta).$$

The coefficient of $v$ gives $\sigma_{nn}^\alpha=\sigma_{nn}^\beta$. The coefficients of $a^\alpha$ and $a^\beta$ give (2), once for each crystal.

The independence of $a^\alpha$ and $a^\beta$ is essential. Suppose instead that the total number of cells is conserved, with $\rho$ cells per reference volume. Then $\rho^\alpha a^\alpha/J^\alpha+\rho^\beta a^\beta/J^\beta=0$, and the two conditions merge into one: $(\omega-J\sigma_{nn})/\rho$ has the same value on both sides.

**7. The geometry of the twin wall.** Take tetragonal BaTiO₃ with a ninety-degree wall, and a cube of edge $\ell$ as reference cell. In variant 1 (taken as α) the long axis $c$ lies along the cube axis $x$; in variant 2 (taken as β) it lies along $z$. Choose

$$n=\frac{(1,0,1)}{\sqrt2},\qquad e=\frac{(1,0,-1)}{\sqrt2}.$$

For unloaded variant 1, $C=F^TF=\mathrm{diag}(c^2,a^2,a^2)/\ell^2$. A rotation can be chosen so that $Fe=\lambda e$ and $Fn=hn+ke$. Comparing $e\cdot Ce$, $e\cdot Cn$ and the determinant in the $x$–$z$ plane gives

$$\lambda^2=\frac{a^2+c^2}{2\ell^2},\qquad k=\frac{c^2-a^2}{2\ell^2\lambda},\qquad h=\frac{ac}{\ell^2\lambda}.$$

The mirror $R=I-2e\otimes e$ exchanges $x$ and $z$, hence the variants. It turns $F$ into $RFR$, which preserves $Fe=\lambda e$ and reverses $k$. The unloaded variants are therefore coherent, and they differ by the shear

$$s=\frac{2k}{h}=\frac ca-\frac ac ,\tag{8}$$

in which $\ell$ has cancelled.

**8. Why the linear shear compliance drops out.** Let the electric field be zero in both variants, and let $T$ and $M_k$ be uniform. Keep the stretches within the wall plane at their unloaded values, and apply a shear traction along $e$ with no normal traction. Measure stress $\tau$ per unloaded wall area, energy $w=\omega/J_0$ per unloaded volume, with $J_0$ the unloaded $J$, and shear $\gamma=e\cdot Fn/h$. Equation (3) then gives $dw=\tau\,d\gamma$.

The driving force per unloaded volume swept, $g=G/J_0$, follows from (6):

$$g=\tau(\gamma_1-\gamma_2)-(w_1-w_2),\qquad \frac{dg}{d\tau}=\gamma_1-\gamma_2 .\tag{9}$$

The terms $\tau\,d\gamma_i$ and $dw_i$ cancel in the derivative. At $\tau=0$, symmetry gives $w_1=w_2$, so $g=0$.

The mirror also reverses the shear load, so $\gamma_2(\tau)=-\gamma_1(-\tau)$. Thus $dg/d\tau=\gamma_1(\tau)+\gamma_1(-\tau)$ is even in $\tau$. For a smooth response,

$$g=s\tau+O(\tau^3).\tag{10}$$

A linear compliance shifts both shears equally and does not enter $g$.

**9. A model that supplies the cubic term.** Assume the double-well energy

$$w(\gamma)=\frac{K}{2s^2}\left(\gamma^2-\frac{s^2}{4}\right)^2,\qquad \tau=w'(\gamma)=\frac{2K}{s^2}\,\gamma\left(\gamma^2-\frac{s^2}{4}\right).$$

Its wells lie at $\gamma=\pm s/2$, where $w''=K$. Setting $\gamma_1=s/2+\delta$ gives

$$\tau=K\left(\delta+\frac{3\delta^2}{s}+\frac{2\delta^3}{s^2}\right),\qquad \delta=\frac{\tau}{K}-\frac{3\tau^2}{sK^2}+O(\tau^3).$$

Adding $\gamma_1(\tau)$ and $\gamma_1(-\tau)$ and integrating (9) from zero yields

$$g=s\tau-\frac{2\tau^3}{sK^2}+O(\tau^5).\tag{11}$$

The curvature $w''$ vanishes at $\gamma=\pm s/(2\sqrt3)$, where $|w'|=Ks/(6\sqrt3)$. Below this stress both wells retain a stable branch, with $\gamma_1>0>\gamma_2$. By (9), $g$ then increases strictly with $\tau$, so the wall is in equilibrium at $\tau=0$ and at no other stress in this range.

**10. Numerical illustration: the wall under shear.** The compiled lattice constants at 300 K (listed by Wikipedia) are $a=$ 3.994 Å and $c=$ 4.034 Å. Equation (8) gives $s=$ 0.0199.

Apply $\tau=$ 10 MPa along $+e$, and take an assumed well stiffness $K=$ 50 GPa. The stability limit of the model is 95.9 MPa, above the applied stress. Solving $w'(\gamma)=\tau$ on the two stable branches gives $\gamma_1=$ 0.0102 and $\gamma_2=$ −0.00976. Inserting them in (9) gives

$$g=\text{199 kPa}.$$

This is the model's driving pressure on the wall, equal to the energy released per unloaded volume swept. It lies below $s\tau$ by a fraction 2.0 × 10⁻⁴, the reduction described by the cubic term of (11). Its positive sign means that variant 1 grows at the expense of variant 2.

The coherent wall transmits this shear with continuous traction, yet violates (1) and is driven to move. A freely sliding interface could not carry the shear in equilibrium at all.